\section*{Depletion capacitance of aluminium-doped SiC with slow acceptor emission}

\section{The physical situation}

A reverse-biased Schottky contact on p-type SiC is probed with a small alternating voltage. Aluminium is a fairly deep acceptor, so in the neutral bulk of a cooled sample most acceptors hold their hole. In the depletion layer, after a long enough time at fixed bias, they have all emitted it. Moving the depletion edge back and forth therefore requires acceptors to emit and capture holes in every cycle. The question is what capacitance is measured when emission is too slow for this.

The free-hole density does not simply take the place of the doping in the capacitance formula. The fixed charge set up by the steady bias remains, and the slow acceptors add a length to the depletion width.

\section{Model and conventions}

The metal is at $x=0$ and the semiconductor fills $x>0$. There are $N_A$ acceptors and $N_D\ll N_A$ compensating donors per volume, uniformly distributed; $N=N_A-N_D$. The potential $\psi(x)$ is measured from the neutral bulk, is positive in depletion, and has surface value $\psi_s$. With $V_T=k_BT/q$ and $u=\psi/V_T$, we assume the following.

\begin{enumerate}
\item Holes are nondegenerate and in quasi-equilibrium throughout the cycle, $p=p_0\mathrm e^{-u}$, with $p_0$ the bulk density. This requires $\omega\ll q\mu p_0/\varepsilon$ ($\mu$ is the hole mobility) and a small series resistance. It also requires $c\ll q\mu/\varepsilon$ ($c$ is the capture coefficient defined next), so that holes can reach the acceptors at the edge where $p\sim\omega/c$.
\item There is one acceptor level with capture coefficient $c$ and emission rate $e_p=cp_1$, where $p_1=(N_V/g)\exp(-E_A/k_BT)$. Donors stay ionized; minority carriers and contact leakage are absent.
\item The dc state is steady, and the surface is so depleted that $p\ll p_1$ there.
\item The alternating part, $\propto\mathrm e^{i\omega t}$, is small enough for linear response.
\end{enumerate}

The ionized density obeys
\begin{equation}
\dot N_A^-=e_p(N_A-N_A^-)-c\,p\,N_A^- ,\qquad
N_A^-=\frac{N_Ap_1}{p_1+p}\ \text{(steady)} .
\label{rate}
\end{equation}
Bulk neutrality reads $M\equiv p_0+N_D=N_Ap_1/(p_1+p_0)$, which fixes $p_0$. For $p_1\ll p_0$ it becomes
\begin{equation}
p_0M=p_1N_A .
\label{mass}
\end{equation}
Two Debye lengths are needed: $L_D^2=\varepsilon V_T/(qp_0)$ and $L_A^2=\varepsilon V_T/(qN_A)$.

The metal carries charge $\varepsilon E_s$ per area, with $E_s=-\psi'(0)$, so the complex capacitance per area is $C=-\varepsilon\,\delta\psi'(0)/\delta\psi(0)$. Its real part is the parallel capacitance, and $-\operatorname{Im}C=G/\omega$ gives the conductance $G$.

\section{Theorem}

\paragraph{Theorem.} Under these assumptions,
\begin{equation}
C(\omega)=\frac{\varepsilon}{W+\lambda(\omega)},\qquad W=\frac{\varepsilon E_s}{qN},
\label{main}
\end{equation}
where $\lambda$ is independent of bias and $\lambda(0)=0$. If also $p_1\ll p_0$, then to leading order:
\begin{enumerate}
\item[(a)] for $e_p\ll\omega\ll cp_0$, $\ \lambda=\frac{\pi}{4}L_A\sqrt{2i\omega/e_p}$;
\item[(b)] for $N_D\gg p_0$ and $cp_0\ll\omega\ll c(p_0+N_D)$, $\ \lambda=L_A\sqrt{i\omega/e_p}$;
\item[(c)] for $\omega\gg c(p_0+N_D)$, $\ \lambda=L_\infty+\kappa L_A$ with $L_D\le L_\infty\le2L_D$ and $\kappa=-1.830$. Without donors $L_\infty=2L_D$; for $N_D\gg p_0$, $L_\infty\to L_D$.
\end{enumerate}

Acceptors thus begin to lag at $\omega\sim e_p$, but they drop out completely only above $c(p_0+N_D)$, because those near the neutral bulk still exchange holes by capture.

\section{Lemma 1: the steady depletion layer}

\paragraph{Lemma 1.} In deep depletion $W^2=2\varepsilon(\psi_s-\Delta)/(qN)$, with
$\Delta=V_T[N_A\ln(1+p_0/p_1)+p_0]/N$.

\paragraph{Proof.} Poisson's equation is $\psi''=(q/\varepsilon)(N_A^--N_D-p)$. Multiply by $\psi'$ and integrate from the bulk, where $\psi=\psi'=0$:
\begin{align}
\frac{\psi'^2}{2}&=\frac{qV_T}{\varepsilon}\int_0^u\!\left[\frac{N_Ap_1}{p_1+p_0\mathrm e^{-v}}-N_D-p_0\mathrm e^{-v}\right]dv\nonumber\\
&=\frac{qV_T}{\varepsilon}\left[N_A\ln\frac{p_1\mathrm e^{u}+p_0}{p_1+p_0}-N_Du-p_0(1-\mathrm e^{-u})\right].
\end{align}
The first term follows from $p_1/(p_1+p_0\mathrm e^{-v})=\frac{d}{dv}\ln(p_1\mathrm e^{v}+p_0)$. At the surface $p_1\mathrm e^u\gg p_0$, so the logarithm is $u-\ln(1+p_0/p_1)$ and $E_s^2=(2qN/\varepsilon)(\psi_s-\Delta)$. Inserting this in $W=\varepsilon E_s/(qN)$ gives the lemma. $\square$

Incomplete ionization in the bulk therefore shifts the intercept of the slow $C^{-2}$ plot and leaves its slope at $N$.

\section{Lemma 2: the alternating potential}

\paragraph{Lemma 2.} The alternating potential obeys $\delta\psi''=K\delta\psi$ with
\begin{equation}
K(x,\omega)=\frac{qp}{\varepsilon V_T}\left[1+\frac{cN_A^-}{e_p+cp+i\omega}\right].
\label{K}
\end{equation}

\paragraph{Proof.} Linearizing \eqref{rate} gives $i\omega\,\delta N_A^-=-(e_p+cp)\delta N_A^--cN_A^-\delta p$, hence
\begin{equation}
\delta N_A^-=-\frac{cN_A^-}{e_p+cp+i\omega}\,\delta p,\qquad \delta p=-\frac{p}{V_T}\delta\psi .
\end{equation}
The second relation is quasi-equilibrium. Insert both in $\delta\psi''=(q/\varepsilon)(\delta N_A^--\delta p)$. $\square$

The 1 in the bracket of \eqref{K} is screening by holes; the second term is screening by acceptors.

It is convenient to follow the length $\ell=-\delta\psi/\delta\psi'$. Differentiation gives
\begin{equation}
\frac{d\ell}{dx}=-1+\frac{\delta\psi\,\delta\psi''}{\delta\psi'^2}=-1+K\ell^2 ,
\label{riccati}
\end{equation}
with $\ell=K^{-1/2}$ in the bulk, where $K$ is constant and $\delta\psi$ must decay. At the metal $C=\varepsilon/\ell(0)$.

\section{Proof of the capacitance formula}

In the depleted part $p\to0$, so $K\to0$ and $\delta\psi$ is a straight line. Let its extrapolated zero be $x_\omega$; then $\ell(0)=x_\omega$ and $C=\varepsilon/x_\omega$.

At $\omega=0$ the charge density is a function of $\psi$ alone. Differentiating Poisson's equation with respect to $x$ then gives $(\psi')''=K\psi'$, so $\delta\psi\propto\psi'$. In the depleted part $-\psi'=E_s-qNx/\varepsilon$, which vanishes at $x=W$. Hence $x_0^{\rm static}=W$ and $\lambda(0)=0$.

Poisson's equation does not contain $x$ explicitly. A larger bias therefore shifts the whole edge profile rigidly into the semiconductor and lengthens the fully ionized part. Both $x_\omega$ and $W$ move by the same amount, so $\lambda=x_\omega-W$ does not depend on bias, apart from terms as small as the hole density at the surface. This proves \eqref{main}.

\section{Lemma 3: the edge profile}

\paragraph{Lemma 3.} For $p_1\ll p_0$, where $p\gg p_1$, the steady profile extrapolates to a point $x_0$ at which $u$ diverges. With $s=x-x_0$ small compared with the bulk screening length,
\begin{equation}
p=p_1\,\frac{s^2}{2L_A^2}.
\label{edge}
\end{equation}

\paragraph{Proof.} For $p\gg p_1$, $N_A^-=N_Ap_1/p=M\mathrm e^{u}$ by \eqref{mass}. With $\xi=s/L_D$ and $r=N_D/p_0$, so that $M/p_0=1+r$,
\begin{equation}
u_{\xi\xi}=(1+r)\mathrm e^u-r-\mathrm e^{-u},\qquad
\tfrac12u_\xi^2=(\mathrm e^u+\mathrm e^{-u}-2)+r(\mathrm e^u-1-u).
\label{outer}
\end{equation}
For large $u$, $u_\xi=-\sqrt{2(1+r)}\,\mathrm e^{u/2}$. Then $\frac{d}{d\xi}\mathrm e^{-u/2}=\sqrt{(1+r)/2}$, so $p=p_0(1+r)\xi^2/2=qp_0Ms^2/(2\varepsilon V_T)$. Replacing $p_0M$ by $p_1N_A$ gives \eqref{edge}. $\square$

The description fails within about $L_A$ of $x_0$, where $p\sim p_1$ and the acceptors become fully ionized. Hence $x_0$ and $W$ differ by a length of order $L_A$.

\section{Proof of (a) and (b): partly following acceptors}

For $p\gg p_1$ the product $pN_A^-$ equals $N_Ap_1$. The acceptor part of \eqref{K}, with $e_p$ negligible beside $\omega$, is
\begin{equation}
K_{\rm acc}=\frac{q}{\varepsilon V_T}\frac{cN_Ap_1}{cp+i\omega}=\frac{1}{L_A^2}\frac{e_p}{cp+i\omega}.
\label{Kacc}
\end{equation}

\paragraph{Case (a).} Here the response changes character where $cp\sim\omega$, that is, where $p\ll p_0$. There \eqref{edge} applies and the hole term is negligible. Since $cp=e_ps^2/(2L_A^2)$,
\begin{equation}
K=\frac{2}{s^2+b^2},\quad b^2=\frac{2i\omega L_A^2}{e_p};\qquad
\delta\psi_{zz}=\frac{2\,\delta\psi}{1+z^2},\quad z=\frac sb .
\end{equation}
One solution is $1+z^2$, whose second derivative is 2. Reduction of order gives the other,
\begin{equation}
\chi=(1+z^2)\int_z^\infty\!\frac{dt}{(1+t^2)^2}=(1+z^2)\left(\frac\pi4-\frac{\arctan z}{2}\right)-\frac z2 ,
\end{equation}
which falls as $1/z$. For $s\gg|b|$ the acceptors follow fully, so $\delta\psi$ must join the static solution $\psi'\propto1/s$; this selects $\chi$. From $\chi(0)=\pi/4$ and $\chi'(0)=-1$ we obtain $\ell=\pi b/4$ at $x_0$, which is law (a).

Near $x_0$, in a layer of thickness $L_A$, $K$ is wrong by about $e_p/(\omega L_A^2)$. By \eqref{riccati} this changes $\ell$ by about $K\ell^2L_A\sim L_A$, which is small beside $|\lambda|$ because $\omega\gg e_p$. The departure of the profile from \eqref{edge} at $s\sim|b|$ adds a relative error that vanishes with $\omega/(cp_0)$. In a test with $p_1/p_0=10^{-8}$, $N_D/p_0=0$ and $20$, and $\omega/e_p=10^2,10^3,10^4$, the integrated equation \eqref{riccati} and law (a) differed by less than $L_A$.

\paragraph{Case (b).} Now $cp\ll\omega$ everywhere, and \eqref{Kacc} is the constant $e_p/(i\omega L_A^2)$ for all $p\gg p_1$. Its ratio to the bulk hole term $1/L_D^2$ is $cM/(i\omega)$, large in magnitude by assumption. The decaying solution is an exponential with $\ell=K^{-1/2}=L_A\sqrt{i\omega/e_p}$. The prefactor has changed from $\pi\sqrt2/4=1.11$ to 1. $\square$

In both ranges $\lambda$ has phase $45^\circ$: the drop in capacitance and $G/\omega$ both grow as $\sqrt\omega$ while $|\lambda|\ll W$.

\section{Proof of (c): frozen acceptors}

For $\omega\gg cM$ the same ratio shows that the acceptor term is negligible, leaving $K=\mathrm e^{-u}/L_D^2$.

\paragraph{No donors.} With $r=0$, \eqref{outer} gives $u_\xi^2=4(\cosh u-1)=8\sinh^2(u/2)$, so $u_\xi=-2\sqrt2\sinh(u/2)$. For $y=\mathrm e^{-u/2}$,
\begin{equation}
y_\xi=-\tfrac12yu_\xi=\sqrt2\,y\,\frac{y^{-1}-y}{2}=\frac{1-y^2}{\sqrt2},\qquad y=T\equiv\tanh\frac{\xi}{\sqrt2}.
\end{equation}
Hence $\delta\psi_{\xi\xi}=T^2\delta\psi$. The decaying solution is $\mathrm e^{-\xi}(\sqrt2+T)$: with $T_\xi=(1-T^2)/\sqrt2$ and $T_{\xi\xi}=-T(1-T^2)$, its second derivative is
\begin{equation}
\mathrm e^{-\xi}\left[\sqrt2+T-\sqrt2(1-T^2)-T(1-T^2)\right]=T^2\mathrm e^{-\xi}(\sqrt2+T).
\end{equation}
At $\xi=0$ its value is $\sqrt2$ and its slope $-\sqrt2+1/\sqrt2=-1/\sqrt2$, so $\ell=2L_D$.

\paragraph{Bounds.} Follow \eqref{riccati} from the bulk towards the metal, with $\tau=-x$: $d\ell/d\tau=1-K\ell^2$. Since $K\le1/L_D^2$, $\ell$ starts at $L_D$ and cannot fall below it. For the upper bound compare $r>0$ with $r=0$ at the same $p_0$. The added term $r(\mathrm e^u-1-u)\ge0$ in \eqref{outer} steepens the profile, so $u$ is smaller, and $K_r\ge K_0$, at a given distance from $x_0$. The difference $d=\ell_0-\ell_r$ obeys
\begin{equation}
\frac{dd}{d\tau}=(K_r-K_0)\ell_r^2-K_0(\ell_0+\ell_r)\,d ,
\end{equation}
and starts from zero. The source is nonnegative, so $d\ge0$ and $\ell_r\le2L_D$. For $r\to\infty$ the region where $u$ exceeds any fixed value shrinks as $L_D/\sqrt r$; outside it $K$ is close to $1/L_D^2$, so $L_\infty\to L_D$. Numerically, $L_\infty/L_D=1.97$, $1.79$, $1.41$, $1.16$ for $N_D/p_0=0.1,1,10,100$.

\paragraph{The offset.} Near $x_0$ put $w=\ln(p_1/p)$. With holes and donors negligible beside $N_A$, Poisson's equation is $L_A^2w''=1/(1+\mathrm e^{-w})$, so $L_A^2w'^2=2\ln(1+\mathrm e^w)$. Towards the metal $w=(W-x)^2/(2L_A^2)$; towards the bulk $\mathrm e^{-w/2}=(x-x_0)/(\sqrt2L_A)$. Equating the distance between $w=m$ and $w=-m$ to the integral of $dw/|w'|$ gives
\begin{equation}
\kappa=\frac{x_0-W}{L_A}=\lim_{m\to\infty}\left[\int_{-m}^{m}\!\frac{dw}{\sqrt{2\ln(1+\mathrm e^w)}}-\sqrt2\,\mathrm e^{m/2}-\sqrt{2m}\right]=-1.830 .
\end{equation}
The frozen $K$ is negligible in this layer, so $x_\omega=x_0+L_\infty=W+\kappa L_A+L_\infty$. $\square$

\section{Corollary: the doping read from a fast C--V curve}

\paragraph{Corollary.} With frozen acceptors and a slowly changed bias, the slope of $C^{-2}$ gives
\begin{equation}
N_{\rm app}\equiv\frac{2}{q\varepsilon}\left(\frac{dC^{-2}}{d\psi_s}\right)^{-1}=\frac{N}{1+\lambda/W}.
\end{equation}

\paragraph{Proof.} Lemma 1 gives $dW/d\psi_s=\varepsilon/(qNW)$. As $\lambda$ is constant, $dC^{-2}/d\psi_s=2(W+\lambda)/(\varepsilon qNW)$. $\square$

The apparent doping approaches $N$, not $p_0$, as the layer widens. A large voltage step faster than emission is a different experiment: newly depleted material then carries only the net charge $N_A^--N_D=p_0$, and the theorem does not apply.

\section{Example: a cooled 4H-SiC contact}

Take rough typical values for Al-doped 4H-SiC at 150 K: $N_A=10^{17}$ and $N_D=10^{15}$ cm$^{-3}$, $E_A=0.20$ eV, $\varepsilon=10\,\varepsilon_0$, $g=4$, $N_V=8.84\times10^{18}$ cm$^{-3}$, $c=10^{-7}$ cm$^3$/s and $\psi_s=10$ V. Then $V_T=12.93$ mV, $p_1=4.21\times10^{11}$ and $p_0=4.01\times10^{13}$ cm$^{-3}$, $L_D=422$ nm and $L_A=8.45$ nm. With $\Delta=0.060$ V,
\begin{equation}
W=\sqrt{\frac{2(8.854\times10^{-13})(9.94)}{(1.602\times10^{-19})(9.9\times10^{16})}}\ \text{cm}=333\ \text{nm},
\end{equation}
and the slow capacitance is 26.6 nF/cm$^2$. The three characteristic frequencies are $e_p/2\pi=6.7$ kHz, $cp_0/2\pi=638$ kHz and $c(p_0+N_D)/2\pi=16.6$ MHz.

\begin{center}
\begin{tabular}{lccc}
$f$ & $\lambda$ (nm) & $\operatorname{Re}C$ (nF/cm$^2$) & $G/\omega$ (nF/cm$^2$)\\
10 kHz & $3.0+7.9i$ & 26.3 & 0.6\\
100 kHz & $22.6+26.4i$ & 24.8 & 1.8\\
1 MHz & $79.1+74.9i$ & 20.8 & 3.8\\
10 MHz & $276+188i$ & 13.3 & 4.1\\
frozen & 528 & 10.3 & 0
\end{tabular}
\end{center}

At 1 MHz, $W+\lambda=412.2+74.9i$ nm and $\varepsilon=8854$ nF\,nm/cm$^2$, so $\operatorname{Re}C=8854\times412.2/(412.2^2+74.9^2)=20.8$ nF/cm$^2$. Law (a) gives $25.6+25.6i$ nm at 100 kHz, near the full result. At 10 MHz law (b) gives $231+231i$ nm; the deviation is expected, as 10 MHz is close to the upper end of its range and the neglected hole term is comparable.

In the frozen limit $\lambda=1.25L_D$, and the C--V slope would give $9.9\times10^{16}/(1+528/333)=3.8\times10^{16}$ cm$^{-3}$: 2.6 times below $N$, yet about a thousand times above $p_0$.

At 300 K, with the same $c$ and bias, $e_p/2\pi=43$ MHz and the 1 MHz capacitance equals the slow one to four digits. In this model the effect at 1 MHz belongs to cooled samples.

Two further tests bear on the theorem. The nonlinear rate equation and Poisson's equation were stepped in time for $p_1/p_0=0.02$, $N_D/p_0=1$, $\omega=0.05\,cp_0$ and $\psi_s=40V_T$. They gave $C=(1.0781-0.1498i)\,\varepsilon/L_D$, and so did \eqref{main}. For the same densities, the frozen C--V slope between $45V_T$ and $55V_T$, from a nonlinear Poisson solution, gave 0.999 times the doping of the corollary.

\section{Real contacts and the limits of the model}

The acceptor depth and doping are ordinary for this material, but the capture coefficient is only an order of magnitude, and the frequency scale moves in proportion to it. A depth of 0.21 eV instead of 0.20 eV lowers the 1 MHz capacitance from 20.8 to 18.7 nF/cm$^2$. The field at the edge also speeds up emission. A one-dimensional Poole--Frenkel estimate, applied to emission and capture alike so that $p_1$ is kept, multiplies the rates by 2.2 with the field at $u=1$ and by 11 with that at $p=p_1$. With either factor applied uniformly, the 1 MHz value becomes 22.6 or 24.9 nF/cm$^2$. These figures indicate the size of the effect and are not bounds, because the field varies through the edge and escape over the lowered barrier is not really one-dimensional. The uncertainty of $c$ can matter more: since only $\omega/c$ enters, a tenfold smaller $c$ gives at 1 MHz the capacitance tabulated for 10 MHz, 13.3 nF/cm$^2$.

Series resistance matters next. A neutral layer of thickness $d$ adds the impedance $d/(q\mu p_0+i\omega\varepsilon)$, for unit area, to $(W+\lambda)/(i\omega\varepsilon)$. Well below the bulk relaxation frequency this is the resistance $d/(q\mu p_0)$, which adds a length $i\omega\varepsilon d/(q\mu p_0)$ to $\lambda$. For $\mu=100$ cm$^2$/Vs the bulk relaxation frequency $q\mu p_0/(2\pi\varepsilon)$ is 115 MHz, so $d=5$ $\mu$m adds $43i$ nm at 1 MHz. A solution with hole drift and diffusion gives 19.8 nF/cm$^2$ there. At 10 MHz the added length is $433i$ nm for the resistance alone and $37+430i$ nm with the layer's own capacitance in parallel, larger than $W$ in either case, so the tabulated value is not that of the whole contact. It describes an ideal edge in quasi-equilibrium. Subtracting the series impedance recovers it only in part. From a drift-diffusion solution at 10 MHz, removing the resistance alone leaves about 12.7 and 2.8 nF/cm$^2$ for $\operatorname{Re}C$ and $G/\omega$. Removing the resistance and capacitance of the layer together leaves about 13.3 and 3.2, against the tabulated 13.3 and 4.1. The conductance stays low because hole transport within the edge also matters. The frozen limit needs frequencies well above 16.6 MHz and well below 115 MHz, so here it is a limiting value that no frequency reaches cleanly.

The smooth acceptor charge is an idealization too. Here $L_A$ is shorter than the mean acceptor spacing, $N_A^{-1/3}=21.5$ nm, so structure on the scale of $L_A$ can only be meant as an average over the contact area. In the bulk, the static screening length and the mean spacing of ionized impurities are both about 80 nm, so the model also neglects local fluctuations of the potential on that scale.

Some further conditions concern the field, leakage, degeneracy and the signal amplitude. The surface field is 0.60 MV/cm, below the breakdown field of roughly a few MV/cm. The tunnelling energy of the contact, 1.85 meV for a mass of one electron mass, is well below $k_BT=12.9$ meV, but under reverse bias this does not exclude tunnelling: at this field thermally assisted tunnelling can far exceed thermionic emission. Leakage is negligible only if the barrier is high enough; here 1 eV suffices. The ratio $p_0/N_V=4.5\times10^{-6}$ excludes degeneracy. At 1 MHz about 26\% of the alternating voltage falls across the edge region; linear response requires that share to stay well below $V_T$, which a 10 mV amplitude satisfies. The numerical output below lists the values used.

\section*{Computed values}
\begin{verbatim}
Inputs (rough typical values, Al-doped 4H-SiC)
N_A, N_D = 1.0e+17, 1.0e+15 cm^-3
T = 150 K, acceptor depth = 0.20 eV, kT/q = 12.926 mV
eps_r = 10.0, g = 4, N_V(300 K) = 2.50e+19 cm^-3
capture coefficient = 1.0e-07 cm^3/s
hole mobility = 100 cm^2/Vs
band bending = 10.0 V, neutral layer = 5.0 um
Intermediate values
N_V(150 K) = 8.839e+18 cm^-3
p1 = 4.213e+11 cm^-3, p0 = 4.009e+13 cm^-3
p1/p0 = 0.0105, N_D/p0 = 24.94
emission rate e = 4.213e+04 1/s
e/(2 pi) = 6.71 kHz
c p0/(2 pi) = 638.0 kHz
L_D = 422.1 nm, L_A = 8.45 nm
C-V intercept shift Delta = 59.6 mV
kappa = -1.8303 (pure number)
W = 333.1 nm
Results
slow limit C = 26.58 nF/cm^2
1 kHz: lam = 0.1 + 1.0i nm, C = 26.57, G/omega = 0.08 nF/cm^2
10 kHz: lam = 3.0 + 7.9i nm, C = 26.32, G/omega = 0.62 nF/cm^2
100 kHz: lam = 22.6 + 26.4i nm, C = 24.75, G/omega = 1.83 nF/cm^2
1000 kHz: lam = 79.1 + 74.9i nm, C = 20.79, G/omega = 3.78 nF/cm^2
10000 kHz: lam = 275.7 + 188.2i nm, C = 13.27, G/omega = 4.10 nF/cm^2
square-root law at 100 kHz: lam = 25.6 + 25.6i nm
frozen limit: lam = 528.1 nm, C = 10.28 nF/cm^2
frozen lam/L_D = 1.251, C/C_slow = 0.387
apparent doping, frozen = 3.829e+16 cm^-3
scaled frozen length L_inf/L_D for N_D/p0 = 0.1, 1, 10, 100: 1.970, 1.794, 1.413, 1.155
300 K: e/(2 pi) = 43.4 MHz, C(1 MHz)/C_slow = 1.0000
Tests of the model (scaled units)
time stepping C = 1.0781 -0.1498i
formula C       = 1.0781 -0.1498i
C-V slope doping/formula = 0.9991
Neglected effects
1 MHz with hole transport: C = 19.79, G/omega = 5.60 nF/cm^2
bulk relaxation frequency = 115.5 MHz
Poole-Frenkel at u = 1: field 1.87 kV/cm, lowering 10.4 meV, rates x 2.23, C(1 MHz) = 22.55 nF/cm^2
Poole-Frenkel at p = p1: field 17.26 kV/cm, lowering 31.5 meV, rates x 11.46, C(1 MHz) = 24.90 nF/cm^2
depth 0.21 eV: C(1 MHz) = 18.66 nF/cm^2
surface field = 0.597 MV/cm
tunnelling energy E00 (mass 1 m_e) = 1.85 meV
degeneracy p0/N_V = 4.5e-06
share of ac voltage across edge region at 1 MHz = 0.260
\end{verbatim}
